Appendix. Hole trapping and the conductivity minimum of acceptor-doped rutile TiO2

1. The result and its premises

In the model below, the electronic conductivity of an acceptor-doped oxide passes through a minimum as the oxygen pressure is varied. The usual derivation sets the concentration of ionised acceptors equal to the total acceptor concentration A. This appendix drops that assumption and lets an acceptor bind a hole.

Concentrations are numbers per volume, e is the elementary charge, k is the Boltzmann constant, and P is the oxygen partial pressure divided by a fixed standard pressure. The symbol σ denotes the electronic conductivity alone, without the current carried by oxygen vacancies. Electrons (n) and holes (p) are non-degenerate, defects are dilute, oxygen behaves as an ideal gas, and the mobilities μn and μp do not depend on P. The oxygen vacancies V are doubly ionised and not bound to acceptors. Reduction and electron-hole generation then obey

(1) [V] n² √P = K_red
(2) n p = K_i = Nc Nv exp(−Eg/kT)

where Nc and Nv are the effective densities of states and Eg is the gap at temperature T. The conductivity is

(3) σ = e (n μn + p μp).

If vacancies compensate acceptors that are all ionised, 2[V] = A, and equation (1) gives

(4) n = (2 K_red/A)^(1/2) P^(−1/4), p = K_i/n.

With p = K_i/n, the derivative of σ with respect to n vanishes when n μn = p μp. The second derivative is positive, so this is a minimum, and the carrier concentrations there are

(5) n* = (K_i μp/μn)^(1/2), p* = (K_i μn/μp)^(1/2).

Inserting n* into equation (4) gives the pressure P₀ of the minimum, and inserting both concentrations into equation (3) gives its height:

(6) √P₀ = 2 K_red μn/(A K_i μp)
(7) σ_min = 2e (μn μp K_i)^(1/2).

The height does not contain A. Suppose further that the gap falls linearly, Eg = E₀ − βT, and that the product μn μp Nc Nv is independent of temperature. A plot of ln σ_min against 1/T then has slope −E₀/(2k). The activation energy is half the gap extrapolated linearly to 0 K.

2. Where full ionisation enters

Charge neutrality with both kinds of free carrier reads

(8) 2[V] + p = A⁻ + n

where A⁻ is the concentration of ionised acceptors. Two separate steps lead from here to 2[V] = A. The first neglects n and p beside A⁻. The second replaces A⁻ by A. The second step is the assumption examined here; the first is kept for now and checked in section 5.

Let a singly charged acceptor bind one hole and become neutral, with concentration A⁰, and let the bound hole carry no current. Conservation of acceptors and the mass-action law are

(9) A = A⁻ + A⁰
(10) p A⁻/A⁰ = K_a = (Nv/g) exp(−Ea/kT).

Here Ea is the height of the acceptor level above the valence-band edge, and g is the degeneracy of the neutral state divided by that of the ionised state. Eliminating A⁰ gives

(11) A⁻ = A/(1 + p/K_a).

The assumption A⁻ = A is therefore the limit p/K_a → 0. It places a condition on the hole concentration relative to K_a, not relative to A.

3. The correction

With 2[V] = A⁻, equations (1), (2) and (11) combine to

(12) √P = 2 K_red [1 + K_i/(n K_a)]/(A n²).

The right-hand side falls steadily from infinity to zero as n grows from zero to infinity. Each value of n is therefore reached at one pressure. Varying P explores the same set of electron concentrations as before, and equation (3) as a function of n has not changed. Hence n*, p* and σ_min keep the values in equations (5) and (7). Hole trapping leaves the height of the minimum, and with it the activation energy, unchanged.

The pressure does change. Setting n = n* in equation (12) gives

(13) √P* = √P₀ (1 + ε), ε = p*/K_a.

The first correction to the pressure of the minimum follows by expansion:

(14) P*/P₀ = (1 + ε)² = 1 + 2ε + ε².

The minimum moves to higher oxygen pressure by the relative amount 2ε in first order. The sign follows from neutrality: trapped holes reduce A⁻, fewer vacancies are needed for compensation, and by equation (1) a smaller [V] at the same n requires a larger P.

Substituting equations (2), (5) and (10) gives the size of ε:

(15) ε = g [Nc μn/(Nv μp)]^(1/2) exp[−(Eg/2 − Ea)/kT].

The acceptor concentration has cancelled. The scaling of P* as A^(−2) therefore survives the correction, and a test of that scaling does not reveal trapping within this model. The exponent compares the acceptor level with midgap, so a deeper level gives a larger shift.

The same quantity can be read from the Fermi level E_F at the minimum. Measured from the valence-band edge, it is

(16) E_F = kT ln(Nv/p*) = Eg/2 + (kT/2) ln[Nv μp/(Nc μn)]

so that ε = g exp[(Ea − E_F)/kT]. Trapping is weak when the acceptor level lies several kT below this Fermi level.

4. Size in a model of rutile TiO2

The compiled transport gap of rutile is 3.05 eV (Jiangang He 2017, temperature not stated). The model assigns this value to Eg at the chosen temperature of 1200 K. The acceptor concentration is set to A = 3 × 10¹⁹ cm⁻³. The remaining parameters are assumed: Nc = 10²¹ cm⁻³, Nv = 5 × 10²⁰ cm⁻³, μn = 1 cm²/(V s), μp = 0.2 cm²/(V s), g = 2 and, for the reference case, Ea = 1.0 eV. The shifts below belong to this model and not to a particular dopant in TiO2.

Equation (5) gives n* = 1.25 × 10¹⁴ cm⁻³ and p* = 6.23 × 10¹⁴ cm⁻³. The Fermi level at the minimum lies 1.41 eV above the valence-band edge. For the reference acceptor, K_a = 1.58 × 10¹⁶ cm⁻³, and therefore ε = 0.0395.

The first correction raises the pressure of the minimum by 2ε = 7.89 percent. The full expression (14) gives 8.05 percent, or 0.0336 decades. The first-order term misses the fraction ε/(2 + ε) of the full shift, here 1.93 percent.

The following table varies the assumed acceptor depth and keeps all other parameters. The last column is the neutral fraction A⁰/A = ε/(1 + ε) at the minimum.

Ea (eV) | ε | first-order shift 2ε (percent) | full shift (percent) | neutral fraction (percent)
0.6 | 8.25 × 10⁻⁴ | 0.165 | 0.165 | 0.0824
0.8 | 0.00570 | 1.14 | 1.14 | 0.567
1.0 | 0.0395 | 7.89 | 8.05 | 3.80
1.2 | 0.273 | 54.6 | 62.0 | 21.4
1.4 | 1.89 | 378 | 734 | 65.4

The value ε = 1 is reached at Ea = E_F − kT ln g = 1.33 eV. There the full pressure ratio is 4, while the first-order expression gives 3. Half of the acceptors are then neutral at the minimum, yet σ_min is still given by equation (7).

The gap enters ε exponentially. If Eg is lowered by an assumed 0.2 eV at fixed Ea, ε is multiplied by exp[0.2 eV/(2kT)] = 2.63. The full pressure shift of the reference case then becomes 21.8 percent. The missing temperature of the compiled gap therefore matters for the shift.

5. Free carriers in the neutrality condition

The step kept in section 2 can now be checked. At n = n*, the complete neutrality condition (8) gives

(17) √(P*/P₀) = A/[A/(1 + ε) + n* − p*].

Relative to equation (13), free carriers change √P* by the fraction (1 + ε)(p* − n*)/A in first order. For the reference case this is 1.73 × 10⁻⁵, compared with ε = 0.0395 from trapping.

The difference has a simple origin. By equation (10), the ratio of trapped to free holes is A⁰/p = A⁻/K_a. In the reference case it equals 1830 at the minimum. A free-hole concentration far below A thus does not establish that the acceptors are ionised. That conclusion requires the separate condition p ≪ K_a.

6. Consequences for the shape of the curve

Trapping also changes how quickly the carrier concentrations respond to pressure. Let θ = A⁰/A = p/(p + K_a) be the neutral fraction at a given pressure. Differentiating the logarithm of equation (12) gives

(18) d ln p/d ln P = 1/(4 + 2θ).

For θ → 0 this is the exponent 1/4 of equation (4). For θ → 1 it tends to 1/6. The second limit requires p ≫ K_a, and the neglect of free holes beside A⁻ ≈ A K_a/p requires p² ≪ A K_a. Both conditions can hold together if A ≫ K_a.

The halfway point θ = 1/2 lies at p = K_a. Equation (12) places it at P/P₀ = 4/ε⁴, which is 6.22 decades above P₀ in the reference case.

Near the minimum, write u = ln(p/p*). Equations (3) and (5) give σ/σ_min = cosh u, and equation (18) gives u ≈ ln(P/P*)/(4 + 2θ*) with θ* = ε/(1 + ε). Hence

(19) σ/σ_min ≈ 1 + [ln(P/P*)]²/[2 (4 + 2θ*)²].

The curvature on a logarithmic pressure scale is smaller than without trapping by the fraction ε in first order. In the reference case the full reduction is 3.69 percent. The minimum is broader as well as displaced.

A measurement made at the uncorrected pressure P₀ is much less sensitive. With y = n/n*, equation (12) at P = P₀ becomes

(20) y³ − y − ε = 0.

Its positive root is y ≈ 1 + ε/2, so the crystal is still on the n-type side of its minimum. Since σ/σ_min = (y + 1/y)/2, the conductivity there exceeds σ_min by the fraction ε²/8 in leading order. Solving equation (20) numerically gives an excess of 0.0180 percent for the reference case.

The two observables therefore carry different information. The height of the minimum yields the product μn μp K_i without knowledge of the acceptor's ionisation. The position yields K_red if A, K_i and μp/μn are known, but equation (6) then returns K_red (1 + ε) in place of K_red. For the reference acceptor, assuming full ionisation makes the inferred reduction constant too large by 3.95 percent.